**Sheath drop at a floating wall with electron-induced emission**

The program tests the result that emission lowers the sheath drop by $-T\ln(1-\delta)$, where $T$ is the electron temperature in eV and $\delta$ is the number of electrons released per incident electron. It finds the floating drop by velocity quadrature and root finding, and asserts agreement with the formula for four yields and two ion masses. For argon at 3 eV the drop falls from 14.04 V to 11.96 V when the yield rises from 0 to 0.5, a reduction of 2.08 V. The program also asserts that the mean impact energy of Maxwellian electrons is $2T$ at both drops, and that a common factor in the ion current leaves the reduction unchanged. Space charge of cold emitted electrons changes the reduction by about 6 mV at this yield, and in the same model, with a full Boltzmann density of plasma electrons, the wall field vanishes at a yield of 0.970. Larger changes come from an assumed 2 eV energetic tail, which gives a reduction of 1.41 V with the yield held at 0.5, and from emitted electrons that reach a wall again. Counting only those that cross a 20 cm gap unscattered at 1 mTorr gives 1.63 V. For an equal yield on return this is an upper limit, because elastically scattered electrons can also reach a wall and lower the reduction further, noticeably even at 10 mTorr.

## Numerical check

```python
# Result under test: electron-induced emission with yield d lowers the sheath
# drop V of a floating wall by -T*ln(1-d), with
#     V(d) = T*ln((1-d)*sqrt(M/(2*pi*m))).
# T: electron temperature (eV); M, m: ion and electron mass (kg);
# V: potential drop from sheath edge to wall (V), counted positive.
# In scaled functions: eta = V/T, chi = local drop/T, eps = ion entry energy/T.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq, fsolve
from scipy.special import erf

T = 3.0
YIELD = 0.5
M_AR = 39.95 * sc.atomic_mass
M_32 = 32.0 * sc.atomic_mass
MU = M_AR / sc.m_e


def electron_flux(drop, temp):
    """Flux per unit edge density over the barrier, by velocity quadrature."""
    vth = np.sqrt(sc.e * temp / sc.m_e)
    start = np.sqrt(2 * drop / temp)
    val = quad(lambda w: w * np.exp(-w * w / 2) / np.sqrt(2 * np.pi),
               start, start + 12, epsabs=1e-13)[0]
    return vth * val


def bohm_speed(temp, mass):
    return np.sqrt(sc.e * temp / mass)


def drop_numeric(d, temp=T, mass=M_AR, ion_factor=1.0):
    """Root of the zero-current condition; ion_factor scales the ion current."""
    target = ion_factor * bohm_speed(temp, mass)
    return brentq(lambda v: (1 - d) * electron_flux(v, temp) - target,
                  0.01, 60, xtol=1e-11)


def drop_formula(d, temp=T, mass=M_AR):
    return temp * np.log((1 - d) * np.sqrt(mass / (2 * np.pi * sc.m_e)))


# Floating drops and their difference, for two ion masses and several yields
for mass in (M_AR, M_32):
    for d in (0.0, 0.2, 0.5, 0.8):
        assert abs(drop_numeric(d, T, mass) - drop_formula(d, T, mass)) < 1e-6
v_zero, v_half = drop_numeric(0.0), drop_numeric(YIELD)
reduction = v_zero - v_half
assert abs(reduction + T * np.log(1 - YIELD)) < 1e-6
assert abs(reduction - 2.1) < 0.05
reduction_32 = drop_numeric(0, T, M_32) - drop_numeric(YIELD, T, M_32)
assert abs(reduction_32 - reduction) < 1e-6


# Sign of the net charge just inside the sheath selects entry energy T/2
def net_charge(chi, eps):
    return (1 + chi / eps) ** -0.5 - np.exp(-chi)


assert net_charge(0.01, 0.45) < 0 < net_charge(0.01, 0.55)


# Average over electrons that reach the wall, as a function of impact energy/T
def wall_average(func, eta):
    low = np.sqrt(2 * eta)

    def weight(vt, vz):
        return vz * vt * np.exp(-(vz * vz - low * low + vt * vt) / 2)

    def energy(vt, vz):
        return max((vz * vz + vt * vt) / 2 - eta, 0.0)
    top = dblquad(lambda vt, vz: func(energy(vt, vz)) * weight(vt, vz),
                  low, low + 9, 0, 9, epsabs=1e-8)[0]
    bottom = dblquad(weight, low, low + 9, 0, 9, epsabs=1e-8)[0]
    return top / bottom


mean_energy = [T * wall_average(lambda x: x, v / T) for v in (v_zero, v_half)]
assert max(abs(e - 2 * T) for e in mean_energy) < 1e-4
curved = [wall_average(lambda x: 1 - np.exp(-x / 2), v / T)
          for v in (v_zero, v_half)]
assert abs(curved[0] - curved[1]) < 1e-5

# Common changes of the ion current shift both drops but not their difference
shifts = {}
for factor in (1.1, 0.8):
    a0 = drop_numeric(0, ion_factor=factor)
    a1 = drop_numeric(YIELD, ion_factor=factor)
    assert abs((a0 - a1) - reduction) < 1e-6
    shifts[factor] = a1 - v_half


# Density of repelled electrons when those absorbed by the wall do not return
def repelled_density(chi, eta, truncated):
    cut = (1 + erf(np.sqrt(eta - chi))) / 2 if truncated else 1.0
    return np.exp(-chi) * cut


def orbit_density(chi, eta):
    """Same density from flux conservation along electron orbits."""
    def f(w):
        return (w * np.exp(-w * w / 2)
                / np.sqrt(2 * np.pi * (w * w - 2 * chi)))
    lo, hi = np.sqrt(2 * chi), np.sqrt(2 * eta)
    return 2 * quad(f, lo, hi)[0] + quad(f, hi, 12)[0]


assert abs(orbit_density(1.0, 4.0) - repelled_density(1.0, 4.0, True)) < 1e-6


def solve_sheath(d, emitted, truncated):
    """Edge neutrality, marginal sheath condition and zero current together."""
    def parts(logs):
        eta, eps = np.exp(logs)
        share = d / (1 - d) * np.sqrt(eps / (MU * eta)) if emitted else 0.0
        amp = (1 - share) / repelled_density(0.0, eta, truncated)
        return eta, eps, share, amp

    def residual(logs):
        eta, eps, share, amp = parts(logs)
        h = 1e-4 * min(1.0, eta)
        slope = (repelled_density(h, eta, truncated)
                 - repelled_density(-h, eta, truncated)) / (2 * h)
        current = ((1 - d) * amp * np.exp(-eta)
                   * np.sqrt(MU / (2 * np.pi)) / np.sqrt(2 * eps))
        return [current - 1,
                1 / (2 * eps) + amp * slope + share / (2 * eta)]
    guess = np.log([drop_formula(d) / T, 0.5])
    sol = fsolve(residual, guess, xtol=1e-11)
    assert np.max(np.abs(residual(sol))) < 1e-7
    return parts(sol)


def wall_field_squared(d):
    """Squared wall field in units of (T/Debye length)^2, by quadrature."""
    eta, eps, share, amp = solve_sheath(d, True, False)

    def charge(chi):
        return ((1 + chi / eps) ** -0.5 - amp * np.exp(-chi)
                - share * (1 - chi / eta) ** -0.5)
    return 2 * quad(charge, 0, eta)[0]


def field_closed(d):
    eta, eps, share, amp = solve_sheath(d, True, False)
    return 2 * (2 * eps * (np.sqrt(1 + eta / eps) - 1)
                - amp * (1 - np.exp(-eta)) - 2 * share * eta)


assert abs(T * solve_sheath(YIELD, False, False)[0] - v_half) < 1e-5
for d in (0.0, 0.5, 0.9):
    assert abs(wall_field_squared(d) - field_closed(d)) < 1e-6
with_charge = solve_sheath(YIELD, True, False)
red_charge = T * (solve_sheath(0, True, False)[0] - with_charge[0])
red_trunc = T * (solve_sheath(0, False, True)[0]
                 - solve_sheath(YIELD, False, True)[0])
field_half = wall_field_squared(YIELD)
critical = brentq(wall_field_squared, 0.9, 0.972, xtol=1e-8)
eta_critical = solve_sheath(critical, True, False)[0]
assert field_half > 0 and YIELD < critical < 1
assert abs(red_charge - reduction) < 0.05
assert abs(red_trunc - reduction) < 0.05

# Velocity-space density as a function of energy, colder above a threshold
THRESHOLD, T_TAIL = 11.5, 2.0


def energy_dist(en):
    if en < THRESHOLD:
        return np.exp(-en / T)
    return np.exp(-THRESHOLD / T - (en - THRESHOLD) / T_TAIL)


def split_quad(func, low):
    if low < THRESHOLD:
        return quad(func, low, THRESHOLD)[0] + quad(func, THRESHOLD, 90)[0]
    return quad(func, low, low + 80)[0]


def barrier_integral(v):
    return split_quad(lambda en: (en - v) * energy_dist(en), v)


direct = dblquad(lambda vt, vz: 4 * vz * vt * energy_dist(vz**2 + vt**2),
                 3.0, 9.0, 0, 9.0, epsabs=1e-7)[0]
assert abs(direct / barrier_integral(9.0) - 1) < 1e-4
density_ratio = (split_quad(lambda en: np.sqrt(en) * energy_dist(en), 0.0)
                 / (T**1.5 * np.sqrt(np.pi) / 2))


def drop_tail(d):
    pref = (1 - d) * np.sqrt(MU / (2 * np.pi)) / (T**2 * density_ratio)
    return brentq(lambda v: pref * barrier_integral(v) - 1, 0.1, 40)


tail_zero, tail_half = drop_tail(0.0), drop_tail(YIELD)
red_tail = tail_zero - tail_half
assert T_TAIL * np.log(2) - 1e-6 < red_tail < reduction

# Emitted electrons that cross unscattered to an identical opposite wall
GAP, GAS_T, SIGMA = 0.20, 300.0, 2e-19   # m, K, m^2 (rough cross-section)


def crossing(p_mtorr):
    gas_density = p_mtorr * 1e-3 * sc.torr / (sc.k * GAS_T)
    path = 1 / (gas_density * SIGMA)
    return path, np.exp(-GAP / path)


def reduction_crossing(f):
    return -T * np.log((1 - YIELD) / (1 - f * YIELD))


def net_by_generations(f):
    """Net electrons kept by each wall per plasma electron arriving at each."""
    arriving, net = np.array([1.0, 1.0]), np.zeros(2)
    for _ in range(200):
        leaving = YIELD * arriving
        net += arriving - leaving
        arriving = f * leaving[::-1]
    return net[0]


path10, f10 = crossing(10.0)
path1, f1 = crossing(1.0)
for f in (f10, f1, 1.0):
    assert abs(-T * np.log(net_by_generations(f))
               - reduction_crossing(f)) < 1e-9

temp_shift = drop_numeric(YIELD, T + 0.1) - v_half

print(f"Electron temperature: {T:.1f} eV")
print(f"Electron-induced yield: {YIELD:.2f}")
print(f"Argon ion mass: {M_AR / sc.atomic_mass:.2f} u")
print(f"Argon ion to electron mass ratio: {MU:.0f}")
print(f"Bohm speed: {bohm_speed(T, M_AR):.0f} m/s")
print(f"Electron flux/density at zero drop: {electron_flux(0, T):.4e} m/s")
print(f"Electron flux/density, yield 0: {electron_flux(v_zero, T):.0f} m/s")
print(f"Electron flux/density, yield 0.5: {electron_flux(v_half, T):.0f} m/s")
print(f"Sheath drop, yield 0: {v_zero:.3f} V")
print(f"Sheath drop, yield 0.5: {v_half:.3f} V")
print(f"Reduction from quadrature and root: {reduction:.4f} V")
print(f"Reduction from formula: {-T * np.log(1 - YIELD):.4f} V")
print(f"Reduction for ion mass 32 u: {reduction_32:.4f} V")
for d in (0.4, 0.6):
    print(f"Reduction at yield {d:.1f}: {v_zero - drop_numeric(d):.3f} V")
print(f"Ion impact energy, yield 0: {v_zero + T / 2:.2f} eV")
print(f"Ion impact energy, yield 0.5: {v_half + T / 2:.2f} eV")
print(f"Mean electron impact energy, yield 0: {mean_energy[0]:.3f} eV")
print(f"Mean electron impact energy, yield 0.5: {mean_energy[1]:.3f} eV")
print(f"Drop shift, ion-induced yield 0.1: {shifts[1.1]:.3f} V")
print(f"Drop shift, ion current x 0.8: {shifts[0.8]:.3f} V")
print(f"Drop shift, temperature +0.1 eV: {temp_shift:.3f} V")
print(f"Emitted share of edge electron density: {100*with_charge[2]:.3f} %")
print(f"Reduction with emitted charge: {red_charge:.4f} V")
print(f"Change due to emitted charge: {1000*(red_charge-reduction):.2f} mV")
print(f"Wall field squared, yield 0.5: {field_half:.3f} (T/Debye length)^2")
print(f"Critical yield, cold emission: {critical:.4f}")
print(f"Sheath drop at critical yield: {T * eta_critical:.2f} V")
print(f"Change, no return of absorbed electrons: {1000*(red_trunc-reduction):.2f} mV")
print(f"Tail threshold (rough): {THRESHOLD:.1f} eV")
print(f"Tail temperature (rough): {T_TAIL:.1f} eV")
print(f"Depleted-tail drop, yield 0: {tail_zero:.2f} V")
print(f"Depleted-tail drop, yield 0.5: {tail_half:.2f} V")
print(f"Depleted-tail reduction: {red_tail:.2f} V")
print(f"Gap between walls (rough): {100 * GAP:.0f} cm")
print(f"Gas temperature: {GAS_T:.0f} K")
print(f"Electron-argon cross-section (rough): {SIGMA * 1e4:.1e} cm2")
print(f"Electron mean free path, 10 mTorr: {100 * path10:.2f} cm")
print(f"Unscattered crossing fraction, 10 mTorr: {f10:.1e}")
print(f"Reduction, unscattered crossing only, 10 mTorr: {reduction_crossing(f10):.4f} V")
print(f"Electron mean free path, 1 mTorr: {100 * path1:.1f} cm")
print(f"Unscattered crossing fraction, 1 mTorr: {f1:.3f}")
print(f"Reduction, unscattered crossing only, 1 mTorr: {reduction_crossing(f1):.2f} V")
print("checks complete")
```

It prints:

```
Electron temperature: 3.0 eV
Electron-induced yield: 0.50
Argon ion mass: 39.95 u
Argon ion to electron mass ratio: 72824
Bohm speed: 2692 m/s
Electron flux/density at zero drop: 2.8979e+05 m/s
Electron flux/density, yield 0: 2692 m/s
Electron flux/density, yield 0.5: 5383 m/s
Sheath drop, yield 0: 14.037 V
Sheath drop, yield 0.5: 11.957 V
Reduction from quadrature and root: 2.0794 V
Reduction from formula: 2.0794 V
Reduction for ion mass 32 u: 2.0794 V
Reduction at yield 0.4: 1.532 V
Reduction at yield 0.6: 2.749 V
Ion impact energy, yield 0: 15.54 eV
Ion impact energy, yield 0.5: 13.46 eV
Mean electron impact energy, yield 0: 6.000 eV
Mean electron impact energy, yield 0.5: 6.000 eV
Drop shift, ion-induced yield 0.1: -0.286 V
Drop shift, ion current x 0.8: 0.669 V
Drop shift, temperature +0.1 eV: 0.399 V
Emitted share of edge electron density: 0.131 %
Reduction with emitted charge: 2.0856 V
Change due to emitted charge: 6.16 mV
Wall field squared, yield 0.5: 2.010 (T/Debye length)^2
Critical yield, cold emission: 0.9698
Sheath drop at critical yield: 3.04 V
Change, no return of absorbed electrons: -5.89 mV
Tail threshold (rough): 11.5 eV
Tail temperature (rough): 2.0 eV
Depleted-tail drop, yield 0: 11.61 V
Depleted-tail drop, yield 0.5: 10.20 V
Depleted-tail reduction: 1.41 V
Gap between walls (rough): 20 cm
Gas temperature: 300 K
Electron-argon cross-section (rough): 2.0e-15 cm2
Electron mean free path, 10 mTorr: 1.55 cm
Unscattered crossing fraction, 10 mTorr: 2.6e-06
Reduction, unscattered crossing only, 10 mTorr: 2.0794 V
Electron mean free path, 1 mTorr: 15.5 cm
Unscattered crossing fraction, 1 mTorr: 0.276
Reduction, unscattered crossing only, 1 mTorr: 1.63 V
checks complete
```
